# The trace rule for a polycrystal's permittivity is an upper bound: a program that tests the result

```python
"""
Result under test: a polycrystal of one anisotropic dielectric has
    trace(eps_eff)/3 <= (e1+e2+e3)/3,
with strict inequality for independently oriented grains. Special layered
textures approach equality. The lower bound is 3/(1/e1+1/e2+1/e3).

e1,e2,e3 : principal relative permittivities of the crystal
eps_eff  : tensor linking mean displacement to mean electric field
Finite elements minimize the field energy with a continuous potential.
Their energy is therefore an upper estimate for the given grain sample.
Gaussian D=eps*E is used; relative permittivities are also the SI ones.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix

CORNERS = np.array(list(product((0, 1), repeat=3)))


def element_integrals():
    """Integrals of gradients and gradient products on a unit cube."""
    stiffness = np.zeros((3, 3, 8, 8))
    gradient_mean = np.zeros((3, 8))
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    for point in product(points, repeat=3):
        x = np.array(point)
        factors = np.where(CORNERS == 1, x, 1 - x)
        grad = np.zeros((3, 8))
        for d in range(3):
            others = [j for j in range(3) if j != d]
            grad[d] = (2 * CORNERS[:, d] - 1) * factors[:, others].prod(axis=1)
        stiffness += np.einsum('ia,jb->ijab', grad, grad) / 8
        gradient_mean += grad / 8
    return stiffness, gradient_mean


STIFFNESS, GRADIENT = element_integrals()


def solve_cell(eps, electrodes=False):
    """Return effective tensor and element fields for unit mean field on z.

    The cell is periodic. With electrodes=True the potential correction
    vanishes on both z faces; only the zz result is then used.
    """
    shape = eps.shape[:3]
    n = int(np.prod(shape))
    index = np.indices(shape).reshape(3, -1)
    nodes = np.stack([
        np.ravel_multi_index(
            [(index[d] + corner[d]) % shape[d] for d in range(3)], shape)
        for corner in CORNERS], axis=1)
    tensors = eps.reshape(-1, 3, 3)
    local = tensors.reshape(-1, 9) @ STIFFNESS.reshape(9, 64)
    rows = np.repeat(nodes, 8, axis=1).ravel()
    cols = np.tile(nodes, (1, 8)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)), shape=(n, n)).tocsr()
    local_load = np.einsum('nij,ia->naj', tensors, GRADIENT)
    load = np.stack([
        np.bincount(nodes.ravel(), weights=local_load[:, :, j].ravel(),
                    minlength=n) for j in range(3)], axis=1)
    free = np.ones(shape)
    if electrodes:
        free[:, :, 0] = 0
    free = free.reshape(-1, 1)
    diagonal = matrix.diagonal()[:, None]
    potential = np.zeros((n, 3))
    residual = -load * free
    scaled = residual / diagonal
    direction = scaled.copy()
    rz = np.sum(residual * scaled, axis=0)
    limit = 1e-7 * np.linalg.norm(load) + 1e-9
    for _ in range(2000):
        active = np.linalg.norm(residual, axis=0) > limit
        if not active.any():
            break
        image = free * (matrix @ direction)
        curvature = np.maximum(np.sum(direction * image, axis=0), 1e-300)
        step = np.where(active, rz / curvature, 0.0)
        potential += step * direction
        residual -= step * image
        scaled = residual / diagonal
        new_rz = np.sum(residual * scaled, axis=0)
        ratio = np.where(active, new_rz / np.maximum(rz, 1e-300), 0.0)
        direction = scaled + ratio * direction
        rz = new_rz
    else:
        raise AssertionError("field solver did not converge")
    cross = load.T @ potential
    energy = tensors.mean(axis=0) + (
        cross + cross.T + potential.T @ (matrix @ potential)) / n
    field = np.array([0., 0., 1.]) + potential[nodes, 2] @ GRADIENT.T
    return energy, field


def random_grains(principal, shape, rng):
    """Independent uniformly random crystal orientations."""
    axes = np.linalg.qr(rng.normal(size=tuple(shape) + (3, 3)))[0]
    return np.einsum('...ia,a,...ja->...ij', axes, principal, axes)


def refine(grains, counts):
    for axis, count in enumerate(counts):
        grains = np.repeat(grains, count, axis=axis)
    return grains


def self_consistent(principal):
    values = np.asarray(principal)
    low, high = 3 / np.sum(1 / values), values.mean()
    return brentq(lambda e: np.sum((values - e) / (values + 2 * e)), low, high)


def second_order_loss(eps, mean):
    """Explicit Fourier sum for the loss in trace/3 at second order."""
    shape = eps.shape[:3]
    modes = np.fft.fftn(eps - mean * np.eye(3), axes=(0, 1, 2)) / np.prod(shape)
    wave = np.stack(np.meshgrid(*[np.fft.fftfreq(s) for s in shape],
                                indexing='ij'), axis=-1)
    length = np.linalg.norm(wave, axis=-1)
    length[0, 0, 0] = 1
    unit = wave / length[..., None]
    longitudinal = np.einsum('...i,...ij->...j', unit, modes)
    return np.sum(np.abs(longitudinal) ** 2) / (3 * mean)


rng = np.random.default_rng(271)
perp, par = 50.0, 20.0
crystal = np.array([perp, perp, par])
trace_rule = crystal.mean()
lower = 3 / np.sum(1 / crystal)
sc = self_consistent(crystal)
assert abs(sc - (perp + np.sqrt(perp**2 + 8 * perp * par)) / 4) < 1e-9

# Layers: one pair has equal normal columns of eps; the other does not.
equal_layers = np.array([np.diag([50., 20., 50.]), np.diag([20., 50., 50.])])
unequal_layers = np.array([np.diag([50., 50., 20.]), np.diag([20., 50., 50.])])
equal_eff = solve_cell(equal_layers.reshape(1, 1, 2, 3, 3))[0]
unequal_eff = solve_cell(unequal_layers.reshape(1, 1, 2, 3, 3))[0]
assert np.allclose(equal_eff, np.diag([35., 35., 50.]), atol=1e-6)
series = 2 / (1 / 20 + 1 / 50)
assert np.allclose(unequal_eff, np.diag([35., 50., series]), atol=1e-5)
assert np.trace(unequal_eff) / 3 < trace_rule - 1

# Repeated layering at separated scales approaches the upper bound.
texture = np.diag(crystal)
layer_steps = 8
for step in range(layer_steps):
    axis = step % 2
    first, second = [j for j in range(3) if j != axis]
    order = [0, 1, 2]
    order[first], order[second] = second, first
    turned = texture[np.ix_(order, order)]
    layer_shape = [1, 1, 1]
    layer_shape[axis] = 2
    texture = solve_cell(np.array([texture, turned]).reshape(*layer_shape, 3, 3))[0]
texture_values = np.linalg.eigvalsh(texture)
texture_spread = np.ptp(texture_values)
assert abs(texture_values.mean() - trace_rule) < 1e-5
assert abs(texture_spread - (perp - par) / 2**layer_steps) < 1e-5

# Sphere field: compare normal displacement using a numerical derivative.
applied = np.array([0.3, -0.7, 1.1])
inside = 3 * sc * applied / (2 * sc + crystal)
dipole = applied - inside
for _ in range(10):
    normal = rng.normal(size=3)
    normal /= np.linalg.norm(normal)

    def outside_potential(radius):
        position = radius * normal
        return -applied @ position + dipole @ position / radius**3

    h = 1e-5
    slope = (outside_potential(1 + h) - outside_potential(1 - h)) / (2 * h)
    assert abs(-sc * slope - normal @ (crystal * inside)) < 1e-6
    assert abs(outside_potential(1) + inside @ normal) < 1e-12

# Random bulk samples, each refined without moving its grain boundaries.
bulk = []
samples = []
for _ in range(3):
    grains = random_grains(crystal, (4, 4, 4), rng)
    samples.append(grains)
    sequence = []
    for count in (2, 4, 8):
        tensor, field = solve_cell(refine(grains, (count,) * 3))
        value = np.trace(tensor) / 3
        sequence.append(value)
        assert lower < value < trace_rule
        assert np.trace(np.linalg.inv(tensor)) < np.sum(1 / crystal)
    assert sequence[0] > sequence[1] > sequence[2]
    assert sequence[2] < 0.98 * trace_rule
    bulk.append(sequence)
bulk = np.array(bulk)
bulk_mean = bulk.mean(axis=0)
bulk_extrapolated = bulk_mean[2] + (bulk_mean[2] - bulk_mean[1]) / 3
assert abs(bulk_extrapolated - sc) < 0.01 * trace_rule
field_size = np.linalg.norm(field, axis=1)
field_99 = np.percentile(field_size, 99)

# A crystal with three different values tests the general bound.
biaxial = np.array([90., 30., 10.])
biaxial_tensor = solve_cell(refine(random_grains(biaxial, (4, 4, 4), rng), (4,) * 3))[0]
biaxial_eff = np.trace(biaxial_tensor) / 3
assert 3 / np.sum(1 / biaxial) < biaxial_eff < biaxial.mean() - 1

# Second-order formula: orientation average, then a full field solution.
loss_formula = np.sum((crystal - trace_rule)**2) / (9 * trace_rule)
losses = [second_order_loss(refine(random_grains(crystal, (8, 8, 8), rng),
                                   (2, 2, 2)), trace_rule) for _ in range(20)]
loss_sampled = np.mean(losses)
assert abs(loss_sampled / loss_formula - 1) < 0.03  # finite random sampling
weak_scale = 0.1
fine = refine(samples[0], (8, 8, 8))
weak = trace_rule * np.eye(3) + weak_scale * (fine - trace_rule * np.eye(3))
weak_loss = trace_rule - np.trace(solve_cell(weak)[0]) / 3
weak_sum = second_order_loss(weak, trace_rule)
assert abs(weak_loss / weak_sum - 1) < 0.10  # two different discretizations

# Electrode-bounded films. Ratios remove the finite sample's mean eps_zz.
film_ratio = {}
for layers in (1, 2, 4):
    ratios = []
    for _ in range(3):
        eps = refine(random_grains(crystal, (6, 6, layers), rng), (4, 4, 4))
        ratio = solve_cell(eps, True)[0][2, 2] / eps[..., 2, 2].mean()
        assert ratio < 1
        ratios.append(ratio)
    film_ratio[layers] = np.mean(ratios)
wide_ratios, narrow_ratios = [], []
for _ in range(3):
    grains = random_grains(crystal, (4, 4, 1), rng)
    for counts, store in (((16, 16, 4), wide_ratios), ((4, 4, 4), narrow_ratios)):
        eps = refine(grains, counts)
        store.append(solve_cell(eps, True)[0][2, 2] / eps[..., 2, 2].mean())
wide_ratio, narrow_ratio = np.mean(wide_ratios), np.mean(narrow_ratios)
assert narrow_ratio < wide_ratio < 1
assert film_ratio[4] < film_ratio[1]

# Thin disordered walls on all faces of cubic grains.
period_nm, wall_nm, wall_k = 4.0, 0.25, 20.0
cells = round(period_nm / wall_nm)
wall_map = np.full((cells,) * 3, sc)
wall_map[0, :, :] = wall_map[:, 0, :] = wall_map[:, :, 0] = wall_k
wall_eff = np.trace(solve_cell(wall_map[..., None, None] * np.eye(3))[0]) / 3
fraction = wall_nm / period_nm
wall_linear = sc * (1 - fraction * (sc / wall_k - 1 + 2 * (1 - wall_k / sc)))
assert abs(wall_eff - wall_linear) < 0.02 * sc  # omitted squares of fraction

# Device-scale numbers and neglected transport.
thickness_nm, oxide_k, interface_nm, voltage = 8.0, 3.9, 0.5, 1.0
breakdown_mv_cm, barrier_ev, mass_ratio = 4.0, 1.4, 0.3
mean_field = voltage / (thickness_nm * 1e-7) / 1e6


def eot(k):
    return thickness_nm * oxide_k / k


def capacitance(k):
    return const.epsilon_0 * k / (thickness_nm * 1e-9) * 100


mass = mass_ratio * const.m_e
barrier = barrier_ev * const.e
drop = voltage * const.e
force = drop / (thickness_nm * 1e-9)
tunnel_exponent = 4 * np.sqrt(2 * mass) / (3 * const.hbar * force) * (
    barrier**1.5 - (barrier - drop)**1.5)
numerical_exponent = quad(
    lambda s: 2 * thickness_nm * 1e-9 * np.sqrt(2 * mass * (barrier - drop * s))
    / const.hbar, 0, 1)[0]
assert abs(tunnel_exponent / numerical_exponent - 1) < 1e-8
interface_gain = (eot(sc) + interface_nm) / (eot(trace_rule) + interface_nm) - 1

print(f"Crystal permittivity, perpendicular / parallel: {perp:.0f} / {par:.0f}")
print(f"Trace rule (upper bound): {trace_rule:.3f}")
print(f"Lower bound: {lower:.3f}")
print(f"Self-consistent estimate: {sc:.3f}")
print(f"Trace rule excess over this estimate: {100*(trace_rule/sc-1):.2f} %")
print(f"Second-order loss, formula: {loss_formula:.3f}")
print(f"Second-order loss, Fourier samples: {loss_sampled:.3f}")
print(f"Second-order permittivity: {trace_rule-loss_formula:.3f}")
print(f"Weak-case loss, field solution / Fourier: {weak_loss:.5f} / {weak_sum:.5f}")
print("Equal-normal layers, xx yy zz:", np.round(np.diag(equal_eff), 3))
print("Unequal-normal layers, xx yy zz:", np.round(np.diag(unequal_eff), 3))
print(f"Unequal-normal layers, trace/3: {np.trace(unequal_eff)/3:.3f}")
print(f"Repeated layering, steps: {layer_steps}")
print("Repeated layering, principal values:", np.round(texture_values, 4))
print(f"Repeated layering, spread: {texture_spread:.4f}")
print("Bulk samples: 3, each with 64 cubic grains")
for count, value in zip((2, 4, 8), bulk_mean):
    print(f"Bulk mean, {count} elements per grain edge: {value:.3f}")
print("Bulk samples at finest mesh:", np.round(bulk[:, 2], 3))
print(f"Bulk mean, mesh-extrapolated estimate: {bulk_extrapolated:.3f}")
print("Biaxial test crystal:", biaxial)
print(f"Biaxial trace rule / field solution: {biaxial.mean():.3f} / {biaxial_eff:.3f}")
print(f"Film thickness: {thickness_nm:.1f} nm")
for layers, ratio in film_ratio.items():
    print(f"Film {layers} grains thick: k/mean_zz {ratio:.4f}, scaled k {ratio*trace_rule:.2f}")
print(f"Same grains, width/thickness 1: k/mean_zz {narrow_ratio:.4f}")
print(f"Same grains, width/thickness 4: k/mean_zz {wide_ratio:.4f}")
print(f"SiO2 reference permittivity: {oxide_k:.1f}")
for label, value in (("trace", trace_rule), ("self-consistent", sc), ("lower", lower)):
    print(f"EOT, {label}: {eot(value):.4f} nm; C/A {capacitance(value):.3f} uF/cm2")
print(f"Interface oxide: {interface_nm:.2f} nm")
print(f"Total EOT, trace / self-consistent: {eot(trace_rule)+interface_nm:.4f} / "
      f"{eot(sc)+interface_nm:.4f} nm")
print(f"Capacitance overestimate with interface: {100*interface_gain:.2f} %")
for label, factors in (("perpendicular", (1.1, 1.1, 1)), ("parallel", (1, 1, 1.1))):
    changed = self_consistent(crystal * np.array(factors))
    print(f"Estimate change for +10 % {label} value: {100*(changed/sc-1):.2f} %")
print(f"Full texture, c axis normal / in plane: k {par:.0f} / {perp:.0f}")
print(f"Grain period / wall width: {period_nm:.2f} / {wall_nm:.2f} nm; wall k {wall_k:.0f}")
print(f"With grain walls, field solution / linear: {wall_eff:.3f} / {wall_linear:.3f}")
print(f"Change due to grain walls: {100*(wall_eff/sc-1):.2f} %")
print(f"Bias: {voltage:.1f} V; mean field: {mean_field:.3f} MV/cm")
print(f"Bulk-sample local field, 99th percentile / mean: {field_99:.3f}")
print(f"Corresponding local field: {field_99*mean_field:.3f} MV/cm")
print(f"Rough breakdown field: {breakdown_mv_cm:.1f} MV/cm")
print(f"Tunnel barrier / mass: {barrier_ev:.1f} eV / {mass_ratio:.1f} m")
print(f"Tunnel exponent / transmission: {tunnel_exponent:.2f} / {np.exp(-tunnel_exponent):.2e}")
assert field_99 * mean_field < breakdown_mv_cm
print("all assertions hold")
```

Running it gives:

```
Crystal permittivity, perpendicular / parallel: 50 / 20
Trace rule (upper bound): 40.000
Lower bound: 33.333
Self-consistent estimate: 38.117
Trace rule excess over this estimate: 4.94 %
Second-order loss, formula: 1.667
Second-order loss, Fourier samples: 1.673
Second-order permittivity: 38.333
Weak-case loss, field solution / Fourier: 0.01696 / 0.01709
Equal-normal layers, xx yy zz: [35. 35. 50.]
Unequal-normal layers, xx yy zz: [35.    50.    28.571]
Unequal-normal layers, trace/3: 37.857
Repeated layering, steps: 8
Repeated layering, principal values: [39.9219 40.0391 40.0391]
Repeated layering, spread: 0.1172
Bulk samples: 3, each with 64 cubic grains
Bulk mean, 2 elements per grain edge: 38.427
Bulk mean, 4 elements per grain edge: 38.212
Bulk mean, 8 elements per grain edge: 38.134
Bulk samples at finest mesh: [38.092 38.199 38.111]
Bulk mean, mesh-extrapolated estimate: 38.108
Biaxial test crystal: [90. 30. 10.]
Biaxial trace rule / field solution: 43.333 / 35.525
Film thickness: 8.0 nm
Film 1 grains thick: k/mean_zz 0.9857, scaled k 39.43
Film 2 grains thick: k/mean_zz 0.9737, scaled k 38.95
Film 4 grains thick: k/mean_zz 0.9625, scaled k 38.50
Same grains, width/thickness 1: k/mean_zz 0.9833
Same grains, width/thickness 4: k/mean_zz 0.9949
SiO2 reference permittivity: 3.9
EOT, trace: 0.7800 nm; C/A 4.427 uF/cm2
EOT, self-consistent: 0.8185 nm; C/A 4.219 uF/cm2
EOT, lower: 0.9360 nm; C/A 3.689 uF/cm2
Interface oxide: 0.50 nm
Total EOT, trace / self-consistent: 1.2800 / 1.3185 nm
Capacitance overestimate with interface: 3.01 %
Estimate change for +10 % perpendicular value: 7.39 %
Estimate change for +10 % parallel value: 2.51 %
Full texture, c axis normal / in plane: k 20 / 50
Grain period / wall width: 4.00 / 0.25 nm; wall k 20
With grain walls, field solution / linear: 34.192 / 33.695
Change due to grain walls: -10.30 %
Bias: 1.0 V; mean field: 1.250 MV/cm
Bulk-sample local field, 99th percentile / mean: 1.437
Corresponding local field: 1.797 MV/cm
Rough breakdown field: 4.0 MV/cm
Tunnel barrier / mass: 1.4 eV / 0.3 m
Tunnel exponent / transmission: 42.01 / 5.70e-19
all assertions hold
```
